# How dielectric screening nearly aligns charge-neutrality levels at a semiconductor junction

## The wrong junction

Join two semiconductors with gaps of 1.50 eV (left) and 2.20 eV (right), and let the middle of the right gap start 0.60 eV above the middle of the left one. If the electrons at the interface are not allowed to respond, the right valence edge lies $0.60-0.35=0.25$ eV above the left one, and the right conduction edge $0.60+0.35=0.95$ eV above. Holes would collect on the right and electrons on the left. With the response included, the model below gives $-0.285$ eV and $+0.415$ eV: both carriers now prefer the left material. For this chosen starting mismatch, leaving out the interface dipole gives the wrong kind of junction; a starting mismatch smaller than 0.35 eV in size would give the same kind with or without it.

Tersoff's model says that the dipole nearly aligns the charge-neutrality levels (CNLs) of the two materials, because their initial mismatch $\delta_0$ is divided by roughly the dielectric constant. To linear order, the complete statement for an insulating interface is

$$\delta=S\,\delta_0+(1-S)\,\eta .\qquad(1)$$

Here $\delta$ is the final mismatch, $S$ is a screening factor, and $\eta$ is the mismatch at which the induced dipole vanishes. Tersoff's model takes $\eta=0$ and $S\approx1/\varepsilon$. Three contributions are treated separately below: screening in one material, the interface's own value of $S$, and a nonzero $\eta$.

## Model and conventions

Levels are electron energies, and a mismatch means right minus left. Atomic planes are spaced by $d$, with one atom per area $A$. Each atom has two electrons and two sp hybrids: $a_n$ faces left and $b_n$ faces right. The coupling is $-W$ between hybrids on one atom and $-V$ across the bond from $b_n$ to $a_{n+1}$, with $V>W>0$. A hopping $\tau$ joins like hybrids on neighbouring atoms. Chains are not coupled sideways, and electrons interact through the mean field of charged planes.

For a Bloch wave with phase $k$ per plane, define $h=W+Ve^{ik}=|h|e^{i\varphi}$. In the basis $(a,b)$ the off-diagonal elements are $-h^*$ and $-h$, and both diagonal elements are $2\tau\cos k$. Hence

$$E_\pm=2\tau\cos k\pm|h|,\qquad |h|^2=W^2+V^2+2WV\cos k .$$

For the small $\tau$ used here both band edges lie at $k=\pi$, so the gap is $2(V-W)$.

The CNL is the energy in the gap at which the Green function between distant planes changes sign, so that valence and conduction states contribute equally. Summed over the two hybrids, this function is

$$G_m(E)=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,e^{ikm}\,\frac{2(E-2\tau\cos k)}{(E-2\tau\cos k)^2-|h|^2}.$$

At large $m$ the pole at complex $k$ closest to the real axis dominates. Its residue is proportional to $E-2\tau\cos k$ and vanishes when $E=2\tau\cos k$. The pole condition then requires $|h|^2=0$, or $\cos k=-(W^2+V^2)/(2WV)$. Therefore

$$E_{\rm CNL}=-\tau\,\frac{W^2+V^2}{WV},$$

measured from the atomic level. For $\tau=0$ it is the middle of the gap.

## The reference state: when is there no dipole?

Take $\tau=0$ in both materials and align the CNLs. The Hamiltonian then connects $a$ hybrids only to $b$ hybrids, even if $W$ and $V$ change abruptly. Reversing the sign of a state on all $b$ hybrids turns a state of energy $E$ into one of energy $-E$ with the same weight on every hybrid. Completeness makes the weights of all states on one hybrid add up to 1. The negative-energy states carry half of this, provided no state sits at zero energy. Two spins then give

$$2\times\tfrac12=1$$

electron per hybrid and two per atom. Every atom is neutral, no potential is induced, and $\eta=0$. For the example's junction the largest computed atomic charge is $3\times10^{-15}$ electrons, which is rounding error.

This result rests on the electron-hole symmetry of the bands. The last contribution treated below shows what happens without it.

## First contribution: screening in one material

**Bulk polarizability.** Apply a potential energy that rises by $f$ per plane. For $\tau=0$ the valence and conduction vectors are

$$u_v=\frac{1}{\sqrt2}\begin{pmatrix}1\\e^{i\varphi}\end{pmatrix},\qquad u_c=\frac1{\sqrt2}\begin{pmatrix}1\\-e^{i\varphi}\end{pmatrix}.$$

With position counted in planes, its matrix element between the bands is

$$\langle u_c|i\partial_k u_v\rangle=\tfrac12\,i\,(-e^{-i\varphi})(i\varphi'e^{i\varphi})=\tfrac12\varphi'.$$

The phase derivative follows from $\varphi'={\rm Im}(h'/h)$ with $h'=iVe^{ik}$:

$$\varphi'=\frac{{\rm Re}[Ve^{ik}(W+Ve^{-ik})]}{|h|^2}=\frac{V^2+WV\cos k}{|h|^2}.$$

The excitation energy is $2|h|$. Second-order perturbation theory for two spins gives an energy per atom of

$$-2\left\langle\frac{f^2(\varphi'/2)^2}{2|h|}\right\rangle=-\tfrac12Xf^2,\qquad X=\left\langle\frac{\varphi'^2}{2|h|}\right\rangle,$$

where the brackets average over $k$. Differentiating with respect to $f$ gives a total electron displacement of $-Xf$ planes per atom. Thus $n=Xf$ electrons per atom cross each gap between planes, towards lower energy. As a test, the difference in dipole between finite chains of 80 and 60 atoms, in a field of $10^{-4}$ eV per plane, reproduced $X$ within one part in $10^4$ for both materials.

**Dielectric constant.** Moving $n$ electrons per area $A$ across a gap of width $d$ creates a field $ne/(\varepsilon_0A)$. This opposes the original rise by $Un$, with $U=e^2d/(\varepsilon_0A)$. If $f$ is now the external rise and $f_t$ the total one,

$$f_t=f-UXf_t\quad\Rightarrow\quad f_t=\frac{f}{1+UX},\qquad \varepsilon=1+UX .$$

**A localized step.** A level mismatch is an abrupt step, not a uniform field. Let $n_g$ be the number of extra electrons to the left of gap $g$, and $f_g$ the total energy rise across that gap. A constant potential does nothing, so the linear response depends on these rises alone:

$$n_g=\sum_{g'}X_{gg'}f_{g'} .$$

In a uniform material $X_{gg'}$ depends on the distance between the gaps, and its sum over either index is $X$. Each gap contributes $-Un_g$ to the induced step, so

$$-U\sum_g n_g=-UX\sum_{g'}f_{g'}=-(\varepsilon-1)\delta .$$

The detailed shape of the potential has dropped out. The final step is the initial step plus the induced one:

$$\delta=\delta_0-(\varepsilon-1)\delta\quad\Rightarrow\quad\delta=\frac{\delta_0}{\varepsilon}.$$

The feedback is essential. The electrons respond to the remaining step $\delta$, not to $\delta_0$. In the left material below, a linear response to an unscreened 0.60 eV would induce $-10.32\times0.60=-6.19$ eV. This is $\varepsilon=11.3$ times the self-consistent value, $-(1-1/\varepsilon)\times0.60=-0.547$ eV. Self-consistency stops the transfer when the remaining step just sustains the dipole that reduces it.

**Two limits.** If $U\to0$, charge transfer produces no potential and $\delta=\delta_0$. If the gap closes, $D=V-W\to0$, the average defining $X$ is dominated by $k=\pi+\kappa$ with small $\kappa$. There $|h|^2\approx D^2+V^2\kappa^2$ and $\varphi'\approx VD/|h|^2$, so

$$X\approx\int_{-\infty}^{\infty}\frac{d\kappa}{2\pi}\,\frac{V^2D^2}{2(D^2+V^2\kappa^2)^{5/2}}=\frac{V^2D^2}{4\pi}\cdot\frac{4}{3VD^4}=\frac{V}{3\pi D^2}.$$

At fixed $V$, a small gap therefore screens strongly, with $\varepsilon-1$ growing as the inverse square of the gap. The left material is not yet in this limit: the formula gives 0.42 eV$^{-1}$, against the full value 0.652 eV$^{-1}$. For the interface to stay insulating, the final step must also remain smaller than the gap.

## Second contribution: the interface has its own factor

With two materials there is no single $\varepsilon$. Let $F_g$ be the external rise across gap $g$. Then

$$f_g=F_g-U\sum_{g'}X_{gg'}f_{g'}\quad\Rightarrow\quad f=KF,\qquad K=(1+UX)^{-1},$$

where $X$ now denotes the matrix. The static density response $\chi_{ij}$ of plane $i$ to a potential on plane $j$ is symmetric, and its sum over $j$ is zero. A unit step at gap $g'$ therefore gives

$$X_{gg'}=\sum_{i\le g}\sum_{j>g'}\chi_{ij}=-\sum_{i\le g}\sum_{j\le g'}\chi_{ij},$$

which is symmetric in $g$ and $g'$. So $K$ is symmetric too.

The initial mismatch sits in the interface gap, labelled 0, so $F_g=\delta_0$ for $g=0$ and zero elsewhere. Adding all the total rises gives

$$S=\frac{\delta}{\delta_0}=\sum_gK_{g0}=\sum_gK_{0g}.$$

The last sum is the total rise across the interface gap when a unit external rise acts across every gap. For an external rise $f$ per gap that moves $n$ electrons across the interface,

$$S=1-\frac{Un}{f}.\qquad(2)$$

Deep inside either material $Un/f=1-1/\varepsilon$. This is the origin of "roughly the dielectric constant": the mismatch is screened by the local value of the field ratio at the interface bond.

Two calculations test equation (2) for the example's junction. A mismatch of 1 meV gives $S=0.1088$ directly, and the charge crossing the interface in a uniform field gives 0.1088 as well. The bulk values of $1/\varepsilon$ are 0.0883 and 0.1261.

Here $S$ falls between the bulk values, but this is not a general bound. With the interface coupling 20% weaker and all else fixed, $S=0.0642$, below both. By equation (2), more charge then crosses the interface in a given field. A plausible cause, not isolated here, is the lower excitation energy of the weaker bond.

## Third contribution: a mismatch that screening does not remove

If the bands are not symmetric, aligned CNLs need not mean zero dipole. By definition the induced step vanishes at $\delta_0=\eta$. Its slope with respect to $\delta_0$ is $S-1$, so to linear order it equals $-(1-S)(\delta_0-\eta)$. Adding $\delta_0$ gives equation (1). As $S\to0$, $\delta$ tends to $\eta$, not to zero: strong screening drives the mismatch to the value at which no dipole would be induced, which is a different condition from CNL alignment. The dipole itself does not vanish; its step tends to $\eta-\delta_0$.

For weak $\tau$ the zero-dipole level can be found from the bulk. Let the atomic level $v$ and the hopping $\tau$ vary slowly along one material, with wavevector $q$ and amplitudes $v_q$ and $\tau_q$. The overlap of a valence state at $k$ with a conduction state at $k+q$ is

$$\tfrac12\left[1-e^{-i(\varphi(k+q)-\varphi(k))}\right]\approx\tfrac{i}{2}q\varphi'.$$

The level variation couples the two states by $v_q$ times this overlap. If the hopping between neighbours is the mean of their $\tau$ values, its variation couples them by $\tau_q[\cos k+\cos(k+q)]\approx2\tau_q\cos k$ times the same overlap. A second factor of the overlap enters when the density is formed, and the excitation energy is $2|h|$. Hence

$$\rho_q\propto-q^2\left\langle w\,(v_q+2\tau_q\cos k)\right\rangle,\qquad w=\frac{\varphi'^2}{|h|}.$$

An abrupt step has amplitude proportional to $1/q$, so the $q^2$ term fixes the first moment of its charge, which is the dipole. That moment vanishes when $v+E_Z$ is the same on both sides, with

$$E_Z=\frac{\langle w\,2\tau\cos k\rangle}{\langle w\rangle}.$$

The zero-dipole level is thus a polarizability-weighted mean of the band centre $2\tau\cos k$. As a test, $\tau=1$ meV was put on the left of an otherwise uniform chain, with the atomic levels aligned. The induced step agreed with the predicted $E_Z(1-1/\varepsilon)$ within 0.5%.

This also shows why Tersoff's choice works approximately. At the gap edge $k=\pi$, $\varphi'=V/(V-W)$; at $k=0$, $\varphi'=V/(V+W)$. For the left material these are 3.0 and 0.60, so $w$ is $9.0/0.75=12$ at the edge and $0.36/3.75=0.096$ at $k=0$. States near the gap dominate the average. The CNL is also set close to the gap edge, at $\cos k=-1.083$. The two levels are therefore close, but they are different quantities.

## Weighing the contributions

The example has $d=0.14$ nm and $A=0.16$ nm$^2$, so $U=15.83$ eV. The couplings $(W,V)$ are $(1.5,2.25)$ eV on the left and $(2.1,3.2)$ eV on the right; the interface bond takes the mean $V$. The dielectric constants are

$$\varepsilon_L=1+15.83\times0.652=11.3,\qquad \varepsilon_R=1+15.83\times0.438=7.9 .$$

The atoms form a ring containing two mirror-image interfaces, which removes free surfaces. Enlarging it from 80 to 120 atoms changes the final mismatch by less than $10^{-9}$ eV.

**Symmetric bands.** For $\tau=0$ and $\delta_0=0.600$ eV the self-consistent induced step is $-0.535$ eV. The final mismatch is 0.065 eV, a reduction by 9.2. The linear estimate $0.1088\times0.600=0.065$ eV differs from the full result by 0.06%, so nonlinearity is negligible here.

The charge involved is small: 0.0293 electrons per interface atom move to the left. Across the interface gap this induces $-15.83\times0.0293\approx-0.46$ eV, or 87% of the whole induced step. The potential is within 5 meV of its bulk values beyond two planes, or 0.28 nm.

**Asymmetric bands.** Now set $\tau=0.1$ eV on the left only. The left CNL moves to $-0.217$ eV, and the weak-asymmetry formula gives $E_Z=-0.172$ eV. The condition for $E_Z$ was derived within one material; carrying it over to this junction is an approximation, because the interface bond also has a small influence. With $\tau=0$ on the right, it places the right atomic level at $E_Z$ for zero dipole, so

$$\eta\approx E_Z-E_{\rm CNL}=-0.172+0.217=0.045\ {\rm eV}.$$

The junction calculation gives 0.046 eV. CNLs that start aligned therefore end 0.041 eV apart. Starting from 0.60 eV, equation (1) gives

$$\delta=0.1088\times0.600+0.8912\times0.0459=0.065+0.041=0.106\ {\rm eV},$$

in agreement with the self-consistent 0.106 eV. Nearly two fifths of the remaining mismatch now comes from $\eta$.

At zero dipole the atomic levels differ by 0.171 eV in magnitude, against 0.046 eV for the CNLs, so the CNL is the better reference of the two. The gap centre, at $-2\tau=-0.200$ eV on the left, does slightly better still: its mismatch is $-0.171+0.200=0.029$ eV. This example supports a reference level near the gap, but it does not single out the CNL.

## Corrections and the real junction

Smearing the charged planes by 0.05 nm changes $S$ only from 0.1088 to 0.1096. The position of charge within an atom matters more. If the hybrid centres lie $b=0.02$ nm from the plane, towards their bonds, the position matrix element becomes $\varphi'/2-b/d$. With the same field assumed in atoms and bonds, the dielectric constants fall to 8.5 and 6.0; letting the two fields differ lowers them further, to 6.3 and 4.8. One might expect a larger final mismatch, but solving the junction with charged sheets at the hybrid positions gives $S=0.074$, so 0.60 eV is reduced to 0.044 eV instead of 0.065 eV. The initial step sits in the interface bond, and the field in a bond is screened more strongly than the average field that defines $\varepsilon$. The close link between $S$ and $1/\varepsilon$ found above therefore depends on treating each atom as a single charged plane. Moving ions are not in the model. As a rough estimate, if they raised the polarizability everywhere by an assumed 20%, the final mismatch would fall from 0.065 eV to 0.055 eV.

The gaps, plane spacing and electronic dielectric constants are roughly those of GaAs (left) and AlAs (right) on a (001) interface. The 0.60 eV starting mismatch is a chosen value. Real AlAs has an indirect lowest gap, and real crystals have alternating cations and anions and coupled chains, all absent here. The real AlAs valence edge lies below that of GaAs by roughly 0.5 eV; the symmetric model gives the same sign but only 0.28 eV, so it is not a quantitative prediction for this pair. Real bands also break the electron-hole symmetry, which in the example above moves the final mismatch by 0.041 eV.

Doping of $10^{17}$ cm$^{-3}$ with 0.5 V of band bending gives a field of 0.13 MV/cm, or 13 meV over 1 nm. This is a slope added to the bands, small across the dipole, which reaches about 0.28 nm to each side of the interface, but important over device distances. Thermal carriers are negligible in the undoped left material at 300 K, where $\exp(-E_g/2k_BT)\approx2.5\times10^{-13}$. The linear result fails if the valence edge of one material rises above the conduction edge of the other, because free carriers then transfer and bend the bands over longer distances.

For design, an extra potential step $p$ built into the interface bond changes the final offset by $Sp$, not by $p$, if the interface stays insulating, the response is linear and the bond itself is unchanged. In the symmetric example, 0.10 eV of added step leaves 0.011 eV; with the displaced hybrids above, where $S=0.074$, it leaves about 0.007 eV, so the model fixes the order of $S$ but not its value for a real interface. Changing the bond alters $S$ as well, as the weaker bond showed. The numerical output below lists most of the values used here.

## Values computed for the example and the checks

```
plane spacing 0.14 nm, area per atom 0.16 nm2
Hartree scale U = 15.833 eV
left  W, V = 1.5, 2.25 eV; gap 1.50 eV
right W, V = 2.1, 3.2 eV; gap 2.20 eV
polarizability X left, right = 0.6520, 0.4377 1/eV
dielectric constant left, right = 11.323, 7.930
1/eps left, right = 0.0883, 0.1261
S for step inside left, right material = 0.0883, 0.1261
largest atomic charge, aligned junction = 2.7e-15 electrons
S heterojunction, small step = 0.1088
S heterojunction, from charge crossing in field = 0.1088
1/S heterojunction = 9.19
initial CNL mismatch = 0.600 eV
bare induced step if left material did not screen = -6.19 eV
self-consistent induced step = -0.5347 eV
final CNL mismatch = 0.0653 eV = 65.3 meV
reduction factor = 9.19
departure from linear S*delta0 = 0.06 %
shift of final mismatch, ring 80 to 120 atoms = -6.5e-11 eV
electrons moved to left side per interface atom = 0.0293
induced step across the interface bond alone = -0.4632 eV
potential within 5 meV of bulk beyond 2 planes = 0.28 nm
valence offset initial, final = 0.250, -0.285 eV
conduction offset initial, final = 0.950, 0.415 eV
asymmetric left material: tau = 0.1 eV
its CNL, formula and Green function = -0.21667, -0.21667 eV
its zero-dipole level, weak-asymmetry formula = -0.1718 eV
CNL mismatch left when initially aligned = 0.0409 eV
eta from junction, from bulk formula = 0.0459, 0.0449 eV
induced step at mismatch eta = 0.00000 eV
final mismatch from 0.6 eV: computed, linear law = 0.1062, 0.1062 eV
S with interface bond 20 % weaker = 0.0642
S with planes smeared by 0.05 nm = 0.1096
eps left, right with hybrids displaced 0.02 nm = 8.48, 5.97
final mismatch if ions add 20 % to screening = 0.0544 eV
doping 1e+17 cm-3, bending 0.5 V: field 0.126 MV/cm
its potential drop over 1 nm = 12.6 meV
thermal factor exp(-gap/2kT), left, 300 K = 2.5e-13
```
